### 1. What is iterated, and what "converges" means

Take a real, spin-free Hamiltonian $H$ in a finite orbital basis and a closed-shell canonical Hartree–Fock determinant $|\Phi_0\rangle$ whose virtual orbital energies all lie above the occupied ones. The excitation operators $\tau_\mu$ commute with one another and generate orthonormal states $|\Phi_\mu\rangle=\tau_\mu|\Phi_0\rangle$. All singlet excitations up to a chosen rank are kept. With real amplitudes $t_\mu$, $T=\sum_\mu t_\mu\tau_\mu$ and $\bar H=e^{-T}He^{T}$, the coupled cluster energy and residuals are

$$E(t)=\langle\Phi_0|\bar H|\Phi_0\rangle,\qquad \Omega_\mu(t)=\langle\Phi_\mu|\bar H|\Phi_0\rangle .$$

Let $\varepsilon_\mu>0$ be the sum of the energies of the orbitals that $\tau_\mu$ fills, minus the sum for those it empties. By convention a shift $s\ge0$ is added once to each denominator, whatever the excitation rank. The update is

$$t^{(n+1)}=t^{(n)}-P^{-1}\Omega(t^{(n)}),\qquad P=\mathrm{diag}(\varepsilon_\mu+s).\tag{1}$$

Since $P$ is invertible, the fixed points of (1) are the roots of $\Omega$, so the shift changes neither the roots nor their energies. Assume that a root $t^*$ exists. The update is said to *converge locally* to $t^*$ if, for every ball around $t^*$, all sufficiently close starts give iterates that stay in that ball and tend to $t^*$.

### 2. Where the denominator comes from

Each $\tau_\nu$ commutes with $T$, so $\partial e^{\pm T}/\partial t_\nu=\pm\tau_\nu e^{\pm T}$ and $\partial\bar H/\partial t_\nu=[\bar H,\tau_\nu]$. The Jacobian is therefore

$$A_{\mu\nu}=\frac{\partial\Omega_\mu}{\partial t_\nu}=\langle\Phi_\mu|[\bar H,\tau_\nu]|\Phi_0\rangle .\tag{2}$$

Newton's method is (1) with $A$ in place of $P$. To see how the two matrices are related, write $H=F+V$, with $F$ the Fock operator. For canonical orbitals $[F,\tau_\nu]=\varepsilon_\nu\tau_\nu$, and the similarity transformation leaves this commutator unchanged because it commutes with $T$. Hence

$$A_{\mu\nu}=\varepsilon_\mu\delta_{\mu\nu}+\langle\Phi_\mu|[e^{-T}Ve^{T},\tau_\nu]|\Phi_0\rangle .$$

The quasi-Newton update keeps the first term and replaces the second by $s\,\delta_{\mu\nu}$.

### 3. What the Jacobian is at a root

The commutator in (2) gives $\langle\Phi_\mu|\bar H|\Phi_\nu\rangle-\langle\Phi_\mu|\tau_\nu\bar H|\Phi_0\rangle$. In the second term let $\tau_\nu$ act to the left. If $\nu$ has a higher rank than $\mu$, the result is zero. If the ranks are equal, it is $\delta_{\mu\nu}\langle\Phi_0|$. If $\nu$ has the lower rank, it is a combination of retained excited states, whose matrix elements with $\bar H|\Phi_0\rangle$ are residuals and vanish at $t^*$. Thus

$$A_{\mu\nu}(t^*)=\langle\Phi_\mu|\bar H|\Phi_\nu\rangle-E\,\delta_{\mu\nu}.$$

In the space spanned by $\Phi_0$ and the $\Phi_\mu$, the first column of $\bar H$ is $(E,0,\dots,0)$. Its other eigenvalues are therefore $E+\omega_k$, where the $\omega_k$ are the eigenvalues of $A$. Without truncation $\bar H$ is similar to $H$, and the $\omega_k$ are the energies of the other singlet states measured from $E$. The update thus divides by orbital energy differences where Newton's method divides by a matrix of correlated excitation energies. From here on $A$ means $A(t^*)$.

### 4. The equation for the error

In a finite basis $T$ is nilpotent, so $\Omega$ is a polynomial in the amplitudes. Put $x=t-t^*$ and let a prime denote the next iterate. Inserting the Taylor expansion of $\Omega$ about $t^*$ into (1) gives

$$x'=Mx+N(x),\qquad M=1-P^{-1}A .\tag{3}$$

The polynomial $N$ has no constant or linear term. For any norm there is consequently a constant $C$ with $\|N(x)\|\le C\|x\|^2$ whenever $\|x\|\le1$. Let $\rho$ be the spectral radius of $M$, the largest modulus of its eigenvalues.

### 5. Why ρ < 1 suffices although M need not be symmetric

A contraction argument needs a bound on a norm of $M$, so a norm adapted to $M$ has to be built. By Schur's theorem $M=QYQ^\dagger$, with $Q$ unitary and $Y$ upper triangular, carrying the eigenvalues on its diagonal. Take $Z=\mathrm{diag}(1,\theta,\theta^2,\dots)$ with $\theta>0$. Then $Z^{-1}YZ$ has the same diagonal as $Y$, and its elements above the diagonal are $Y_{jk}\theta^{k-j}$.

Define $\|x\|=\max_j|(Z^{-1}Q^\dagger x)_j|$. The induced norm of $M$ is the largest absolute row sum of $Z^{-1}YZ$. For any $\eta>0$, a small enough $\theta$ therefore gives $\|M\|\le\rho+\eta$.

If $\rho<1$, choose $\eta$ and a radius $\delta\le1$ such that $q=\rho+\eta+C\delta<1$. For $\|x\|\le\delta$, equation (3) yields

$$\|x'\|\le(\rho+\eta)\|x\|+C\|x\|^2\le q\|x\|.$$

The new error lies in the same ball, so induction gives $\|x^{(n)}\|\le q^n\|x^{(0)}\|$. All norms on a finite-dimensional space are equivalent, and the same bound holds in any other norm up to a constant factor. **For $\rho<1$ the update converges locally**, and the geometric factor $q$ can be taken as close to $\rho$ as desired by shrinking the ball.

### 6. In what sense ρ > 1 means failure

Split the error as $x=x_{\rm I}+x_{\rm II}$. Part I lies in the invariant subspace of $M$ that belongs to eigenvalues of modulus above one, and part II in that of the remaining eigenvalues. Complex eigenvalues come in conjugate pairs, so both subspaces are real. The construction of comment 5, applied to $M^{-1}$ on the first subspace and to $M$ on the second, supplies norms and constants $k_1>k_2>1$ with

$$\|Mx_{\rm I}\|\ge k_1\|x_{\rm I}\|,\qquad \|Mx_{\rm II}\|\le k_2\|x_{\rm II}\|.$$

Use the larger of the two partial norms as $\|x\|$. Put $k=(k_1+k_2)/2$ and choose $\delta\le1$ with $C\delta\le(k_1-k_2)/2$. For an error in the ball $\|x\|\le\delta$ and in the cone $\|x_{\rm II}\|\le\|x_{\rm I}\|$, equation (3) gives

$$\|x_{\rm I}'\|\ge(k_1-C\delta)\|x_{\rm I}\|\ge k\|x_{\rm I}\|,$$

$$\|x_{\rm II}'\|\le(k_2+C\delta)\|x_{\rm I}\|\le k\|x_{\rm I}\|.$$

The error stays in the cone and grows by at least the factor $k>1$ per step until it leaves the ball. The cone contains starts arbitrarily close to the root, so **for $\rho>1$ local convergence fails**. This leaves room for special starts outside the cone that do converge; the two-orbital model below exhibits some. At $\rho=1$ neither argument applies, and the nonlinear terms have to be examined.

### 7. What a shift can repair

The eigenvalues of $M$ are $1-\kappa$, where $\kappa$ runs over the eigenvalues of $P^{-1}A$. Since $|1-\kappa|^2=1-2\Re(\kappa)+|\kappa|^2$, the condition $\rho<1$ is equivalent to

$$2\Re(\kappa)>|\kappa|^2\quad\text{for every }\kappa .\tag{4}$$

As $s\to\infty$, the matrix $sP^{-1}A$ tends to $A$, and by continuity of eigenvalues the numbers $s\kappa$ tend to the $\omega_k$. After multiplication by $s$, the left side of (4) tends to $2\Re(\omega_k)$ and the right side to zero.

If all $\omega_k$ have positive real parts, every sufficiently large shift therefore gives local convergence. If one has a negative real part, every sufficiently large shift fails. In the same limit all $\kappa$ tend to zero and $\rho$ tends to one, so the convergence gained by a very large shift is arbitrarily slow.

### 8. The residuals for two electrons in two orbitals

Take two real orthonormal orbitals, $\phi_1$ even and $\phi_2$ odd under an inversion that leaves $H$ unchanged, with $\phi_1$ doubly occupied in $\Phi_0$. Write $h_{pq}$ for the one-electron integrals and, in chemists' notation, $J_{pq}=(pp|qq)$ and $K=(12|12)$, with $K>0$. The Fock operator is even and hence diagonal in these orbitals. Its eigenvalues are

$$e_1=h_{11}+J_{11},\qquad e_2=h_{22}+2J_{12}-K,$$

and the gap $g=e_2-e_1$ is positive by the premise of comment 1. The singlet excitation operators are

$$\tau_S=\frac{c^\dagger_{2\uparrow}c_{1\uparrow}+c^\dagger_{2\downarrow}c_{1\downarrow}}{\sqrt2},\qquad \tau_D=\tau_S^2,$$

with $\varepsilon_S=g$ and $\varepsilon_D=2{g}$. By the Slater–Condon rules the states $\Phi_0$, $\Phi_S$, $\Phi_D$ have the diagonal energies $2h_{11}+J_{11}$, $h_{11}+h_{22}+J_{12}+K$ and $2h_{22}+J_{22}$. The two even states are coupled by $K$, and parity decouples the odd state $\Phi_S$. With the reference energy as zero,

$$H=\begin{pmatrix}0&0&K\\0&\Lambda&0\\K&0&2\Delta\end{pmatrix},$$

$$\Delta=h_{22}-h_{11}+\tfrac12(J_{22}-J_{11}),\qquad \Lambda=h_{22}-h_{11}+J_{12}-J_{11}+K.$$

Now let $t$ denote the single doubles amplitude and put $T=u\tau_S+t\tau_D$. Since $\tau_S^3=0$, the exponential series ends at second order, and $e^T|\Phi_0\rangle$ has the components $(1,\,u,\,t+u^2/2)$. The rows of $e^{-T}$ are $(1,0,0)$, $(-u,1,0)$ and $(u^2/2-t,\,-u,\,1)$. Multiplying out gives the correlation energy $E=K(t+u^2/2)$ and

$$\Omega_S=u\left[\Lambda-K\left(t+\tfrac12u^2\right)\right],\tag{5}$$

$$\Omega_D=K+2\Delta t-Kt^2+(\Delta-\Lambda)u^2+\tfrac14Ku^4 .\tag{6}$$

### 9. The two-level condition

By (5), an iteration that starts with $u=0$ keeps $u=0$. What remains is the two-level model, with $\Omega_D=K+2\Delta t-Kt^2$. Its roots and their energies are

$$t_\pm=\frac{\Delta\pm W}{K},\qquad E_\pm=\Delta\pm W,\qquad W=\sqrt{\Delta^2+K^2}.$$

The derivative of the residual is $2\Delta-2Kt$. At the lower root $t_-$ it equals

$$A_D=2{W}=2\sqrt{\Delta^2+K^2},$$

which is $E_+-E_-$, in agreement with comment 3. Abbreviate the denominator as $d=2{g}+s$. With $x=t-t_-$ the residual is $2Wx-Kx^2$, and (3) becomes

$$x'=\lambda_Dx+\frac Kd\,x^2,\qquad \lambda_D=1-\frac{2{W}}{d}.\tag{7}$$

Because $W$ and $d$ are positive, $\lambda_D<1$. The condition $|\lambda_D|<1$ thus reduces to $\lambda_D>-1$, that is, to $W<d$:

$$\boxed{\sqrt{\Delta^2+K^2}<2(e_2-e_1)+s}\tag{8}$$

When the inequality is reversed, $\lambda_D<-1$: each step near the root overshoots, and the error alternates in sign while it grows. Any shift $s>W-2{g}$ restores convergence. If $W\ge g$, the shift $s=2(W-g)$ makes $\lambda_D$ vanish, and (7) then converges quadratically.

At the upper root the derivative is $-2{W}$ and the multiplier is $1+2{W}/d>1$. No shift $s\ge0$ makes the update converge locally to that root.

### 10. A vanishing amplitude still has a stability condition

At $u=0$ the mixed derivatives of (5) and (6) vanish, so the full Jacobian at the lower root is diagonal. Its second eigenvalue and the corresponding multiplier are

$$A_S=\Lambda-Kt_-=\Lambda+W-\Delta,\qquad \lambda_S=1-\frac{A_S}{g+s}.$$

With singles admitted, $\rho=\max(|\lambda_D|,|\lambda_S|)$, and $\rho<1$ requires, in addition to (8),

$$0<A_S<2(g+s).\tag{9}$$

Suppose that (8) holds but $\lambda_S<-1$. Nearby starts with $u=0$ converge; they are special starts of the kind left open in comment 6. By (5), a nonzero $u$ is multiplied at each step by a factor that tends to $\lambda_S$ near the root, so it grows in modulus there however small it is at first. Condition (8) is thus the criterion for the iteration confined to even parity, and (8) together with (9) is the criterion for all singlet amplitudes.

### 11. The start from zero, and the far side of the threshold

In the two-level model the local result can be extended to the start $t=0$. The residual factorises as $K(t_+-t)(t-t_-)$. In the variable $y=K(t_+-t)/(d+2{W})$ the update becomes

$$y'=f(y)=ry(1-y),\qquad r=1+\frac{2{W}}{d}.$$

The upper root is $y=0$, the lower root is $y=1-1/r$, and $W\le d$ means $1<r\le3$. The start $t=0$ is $y=(\Delta+W)/(d+2{W})$, which lies in $(0,1)$ because $|\Delta|<W$. For these $r$ the map sends $(0,1)$ into itself, since its maximum is $r/4$.

Points of period two follow from the factorisation

$$f(f(y))-y=[f(y)-y]\,[r^2y^2-r(r+1)y+r+1].$$

The last bracket has the zeros

$$y_{1,2}=\frac{r+1\pm\sqrt{(r+1)(r-3)}}{2r}.\tag{10}$$

They are complex for $1<r<3$ and coincide with the fixed point at $r=3$. Coppel's theorem states that a continuous map of a closed bounded interval into itself, with no point of least period two, sends every orbit to a fixed point. Here the limit cannot be $y=0$, because the orbit stays positive and $f(y)>y$ for $0<y<1-1/r$. **The iteration from $t=0$ therefore reaches the lower root whenever $W\le d$.** The case of equality is included, but there $\lambda_D=-1$, so small errors no longer shrink by a fixed factor below one.

For $r>3$ the two points (10) are real and form a cycle. The derivative of $f(f(y))$ on the cycle is

$$r^2(1-2y_1)(1-2y_2)=4+2r-r^2 .$$

Its modulus is below one for $3<r<1+\sqrt6$. In that range comment 5, applied to the double step, shows that the cycle attracts nearby iterates. On the cycle the energy alternates between the two values $\Delta+W-(d+2{W})y_{1,2}$.

### 12. From atomic integrals to the Hubbard dimer

Let $\chi_a$ and $\chi_b$ be real normalised functions, exchanged by the inversion, with overlap $\sigma$. Then $\phi_{1,2}=(\chi_a\pm\chi_b)/\sqrt{2(1\pm\sigma)}$. Define

$$v_0=(aa|aa),\quad v_1=(aa|bb),\quad v_2=(aa|ab),\quad v_3=(ab|ab).$$

Expanding the orbital products gives, with the upper signs for orbital 1,

$$h_{11},h_{22}=\frac{h_{aa}\pm h_{ab}}{1\pm\sigma},\qquad J_{11},J_{22}=\frac{v_0+v_1\pm4v_2+2v_3}{2(1\pm\sigma)^2},$$

$$J_{12}=\frac{v_0+v_1-2v_3}{2(1-\sigma^2)},\qquad K=\frac{v_0-v_1}{2(1-\sigma^2)}.\tag{11}$$

The Hubbard dimer is defined by a hopping $h_{ab}=-h$ with $h>0$, an on-site repulsion $v_0=U>0$, and zero for $\sigma$, $h_{aa}$, $v_1$, $v_2$ and $v_3$. All three $J$ integrals and $K$ then equal $U/2$. It follows that $g=\Delta=2h$ and $W=\sqrt{4h^2+U^2/4}$. Squaring (8), which here reads $W<4h+s$, gives

$$U<2\sqrt{(2h+s)(6h+s)},\qquad\text{and for }s=0:\quad U<4\sqrt3\,h .$$

The singles eigenvalue is $A_S=U/2+W$, which is positive and increases with $U$. Solving $A_S=2(2h+s)$ for $U$ turns (9) into

$$U<2(2h+s)-\frac{2h^2}{2h+s},\qquad\text{and for }s=0:\quad U<3h .$$

For $3h<U<4\sqrt3\,h$, the unshifted update therefore converges within even parity and is unstable against a singles perturbation.

### 13. Numerical illustration: the hydrogen molecule in STO-3G along the bond stretch

Use atomic units, with lengths in bohr ($a_0$) and energies in hartree ($E_h$). The protons are fixed a distance $R$ apart; their repulsion is a constant that cancels from all energy differences. Each $\chi$ is the combination

$$\chi\propto\sum_{i=1}^3w_i\left(\frac{2\alpha_i}{\pi}\right)^{3/4}e^{-\alpha_i|\mathbf r-\mathbf X|^2},\qquad \alpha_i=\zeta^2\bar\alpha_i,$$

centred on a nucleus at $\mathbf X$ and normalised to one. The given parameters that define the basis are $\zeta$ = 1.24, the exponents $\bar\alpha_i$ = 0.109818, 0.405771, 2.22766, and the coefficients $w_i$ = 0.444635, 0.535328, 0.154329. All numbers below belong to this minimal-basis model.

By the Gaussian product theorem, two unnormalised primitives with exponents $\alpha,\beta$ and centres $\mathbf X,\mathbf X'$ a distance $\ell$ apart multiply to one Gaussian. It has the exponent $p=\alpha+\beta$, the centre $(\alpha\mathbf X+\beta\mathbf X')/p$ and the integral $O=(\pi/p)^{3/2}e^{-m\ell^2}$, where $m=\alpha\beta/p$. Put $B(p,z)=\mathrm{erf}(\sqrt p\,z)/z$, with $B(p,0)=2\sqrt{p/\pi}$. The primitive integrals are then:

- overlap, $O$, and kinetic energy, $m(3-2\ell^2m)O$;
- attraction to a proton a distance $z$ from the product centre, $-O\,B(p,z)$;
- repulsion of two products with centres $z$ apart, $OO'B\big(pp'/(p+p'),z\big)$.

Summing over the primitives gives the atomic integrals that enter (11), among them $v_0$ = 0.7746 $E_h$, and from these $g$, $\Delta$, $K$ and $\Lambda$. The table lists the unshifted multipliers and, in the last column, the spectral radius of the full singlet iteration with the shift $s$ = 0.5 $E_h$.

| $R/a_0$ | $g/E_h$ | $\Delta/E_h$ | $K/E_h$ | $\lambda_D$, $s=0$ | $\lambda_S$, $s=0$ | $\rho$, shifted |
|---|---|---|---|---|---|---|
| 1.4 | 1.2485 | 0.7886 | 0.1813 | 0.352 | 0.225 | 0.460 |
| 3.0 | 0.5358 | 0.2268 | 0.2351 | 0.390 | -0.035 | 0.584 |
| 4.0 | 0.3458 | 0.1010 | 0.2651 | 0.180 | -0.581 | 0.524 |
| 5.0 | 0.2414 | 0.0424 | 0.2877 | -0.205 | -1.394 | 0.408 |
| 6.0 | 0.1827 | 0.0161 | 0.3040 | -0.667 | -2.331 | 0.296 |
| 7.0 | 0.1483 | 0.0055 | 0.3159 | -1.130 | -3.259 | 0.207 |
| 10.0 | 0.1001 | 0.0001 | 0.3373 | -2.369 | -5.739 | 0.124 |

Without a shift, $\lambda_D$ passes through $-1$ at $R$ = 6.71 $a_0$ (3.55 Å), where (8) ceases to hold. The singles multiplier passes through $-1$ at the shorter distance 4.55 $a_0$ (2.41 Å). With the shift, $\rho<1$ at every tabulated distance, although at the shortest one the shift raises $\rho$ and so slows the convergence.

The trend follows from (11). At large $R$, the integrals containing $\chi_a\chi_b$ and the difference $v_1-1/R$ fall off as Gaussians in $R$. Dropping them leaves $g=1/R$, $\Delta=0$ and $K=\Lambda=(v_0-1/R)/2$. Both Jacobian eigenvalues become $v_0-1/R$ and tend to a finite limit, while the unshifted denominators tend to zero. For $s=0$,

$$\lambda_D\simeq-\frac{v_0R-3}{2},\qquad \lambda_S\simeq-(v_0R-2).$$

At $R$ = 10.0 $a_0$ these forms give -2.373 and -5.746, within one percent of the tabulated values. With a fixed positive shift both multipliers tend instead to $1-v_0/s$. The limit has modulus below one when $s$ exceeds $v_0/2$ = 0.387 $E_h$.

At $R$ = 7.0 $a_0$ the lower root is $t_-$ = −0.9828, with the correlation energy −0.3104 $E_h$. Condition (8) demands a shift above 0.0193 $E_h$. Running (1) from $t=u=0$ gives these errors $t^{(n)}-t_-$:

| $n$ | $s=0$ | $s$ = 0.5 $E_h$ |
|---|---|---|
| 0 | 0.9828 | 0.9828 |
| 1 | -0.0820 | 0.5863 |
| 2 | 0.0998 | 0.2576 |
| 3 | -0.1022 | 0.0796 |
| 4 | 0.1266 | 0.0190 |
| 5 | -0.1259 | 0.0041 |
| 6 | 0.1592 | 0.0008 |

The unshifted error alternates in sign, and from $n=1$ on its modulus grows over each pair of steps shown. Here $r$ = 3.13 lies between $3$ and $1+\sqrt6$, so the root is unstable and there is a two-cycle, attracting within even parity ($u=0$), with the energies −0.400 $E_h$ and −0.183 $E_h$. The shifted iteration satisfies (8) and converges to the lower root. The ratio of its last two errors is 0.208, and by (7) that ratio tends to $\lambda_D$ = 0.207.